# Coalescing ideal-gas bubbles conserve surface area and absorb vacancies: verification in Python

```python
"""
Result under test: two ideal-gas bubbles in a solid, each in equilibrium
(gas pressure p = 2*gamma/r), merge at fixed temperature T and gas content.
After re-equilibration R^2 = r1^2 + r2^2: total area is unchanged and total
volume is larger, the difference being supplied by vacancies.

Symbols: gamma surface energy, r1, r2 initial radii, R final radius,
r_c radius just after merging at fixed volume, N number of gas atoms,
omega atomic volume of the solid, D self-diffusion coefficient,
S vacancy concentration divided by its equilibrium value.
SI units inside; conversions only when printing.
Material values are rough typical ones for aluminium containing helium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaln

nm, MPa, eV = 1e-9, 1e6, const.e
T = 800.0
kT = const.k * T
gamma = 1.0                    # J/m^2, rough
lattice = 0.405 * nm           # fcc lattice parameter, rough
omega = lattice**3 / 4
D = 1e-13                      # m^2/s, rough
shear_modulus = 20e9           # Pa, rough, at temperature
vacancy_fraction = 1e-4        # equilibrium site fraction, rough
atom_diameter = 0.20 * nm      # effective hard-sphere diameter, rough
tolman = 0.1 * nm              # curvature length of gamma, rough
r1, r2 = 60 * nm, 80 * nm
gas_mass = 4.0026 * const.atomic_mass
wavelength = const.h / np.sqrt(2 * np.pi * gas_mass * kT)


def area(r):
    return 4 * np.pi * r**2


def volume(r):
    return 4 * np.pi * r**3 / 3


def gas_energy(N, V):
    """Helmholtz energy from the partition function (V/wavelength^3)^N / N!"""
    return -kT * (N * np.log(V / wavelength**3) - gammaln(N + 1))


def total_energy(N, r):
    return gamma * area(r) + gas_energy(N, volume(r))


def equilibrium_radius(N):
    """Radius that minimizes the free energy, found numerically."""
    best = minimize_scalar(
        lambda x: total_energy(N, np.exp(x) * nm) / (N * kT),
        bounds=(np.log(0.5), np.log(5000.0)), method="bounded",
        options={"xatol": 1e-10})
    return np.exp(best.x) * nm


# Derived formulas for the example
N1, N2 = [8 * np.pi * gamma * r**2 / (3 * kT) for r in (r1, r2)]
N = N1 + N2
R = np.hypot(r1, r2)
r_c = (r1**3 + r2**3) ** (1 / 3)
V_before, V_after = volume(r1) + volume(r2), volume(R)
vacancies = (V_after - V_before) / omega

# Gas contents give back the radii when the free energy is minimized
m1, m2, m12 = [equilibrium_radius(n) for n in (N1, N2, N)]
for found, formula in ((m1, r1), (m2, r2), (m12, R)):
    assert abs(found / formula - 1) < 1e-6

# Area conservation and volume growth for other pairs of gas contents
for na, nb in ((1e5, 1e5), (1e5, 5e6), (3e6, 4e7), (2e7, 2e7)):
    ra, rb, rab = [equilibrium_radius(n) for n in (na, nb, na + nb)]
    assert abs(area(rab) / (area(ra) + area(rb)) - 1) < 1e-6
    growth = volume(rab) / (volume(ra) + volume(rb))
    assert 1 < growth < np.sqrt(2) * (1 + 1e-6)
    if na == nb:
        assert abs(growth - np.sqrt(2)) < 1e-5

# Free-energy budget: merging at fixed volume, then growth
surf_merge = gamma * (area(r_c) - area(m1) - area(m2))
gas_merge = (gas_energy(N, V_before) - gas_energy(N1, volume(m1))
             - gas_energy(N2, volume(m2)))
surf_grow = gamma * (area(m12) - area(r_c))
gas_grow = gas_energy(N, volume(m12)) - gas_energy(N, V_before)
dF_direct = total_energy(N, m12) - total_energy(N1, m1) - total_energy(N2, m2)
dF_formula = -kT * (N * np.log(R / nm) - N1 * np.log(r1 / nm)
                    - N2 * np.log(r2 / nm))
# Tolerance: the formula drops terms of order log(N) in log(N!)
assert abs(dF_direct / dF_formula - 1) < 1e-4
assert surf_merge + gas_merge < 0 and surf_grow + gas_grow < 0
assert surf_merge < 0 < surf_grow


# Vacancy-controlled growth from the merged sphere
def excess_pressure(r):
    return N * kT / volume(r) - 2 * gamma / r


p_c = N * kT / V_before
excess = excess_pressure(r_c)
assert excess > 0
assert abs(p_c / (2 * gamma / r_c) - (R / r_c) ** 2) < 1e-10
tau = kT * R**3 / (4 * gamma * omega * D)


def growth_rate(s, x):
    """Rate of x = r/R with time s in units of tau."""
    r = x * R
    drive = -np.expm1(-excess_pressure(r) * omega / kT)
    return D / r * drive * tau / R


path = solve_ivp(growth_rate, (0, 14), [r_c / R], rtol=1e-11, atol=1e-13,
                 dense_output=True)
assert path.success and abs(path.y[0, -1] - 1) < 1e-6
assert np.all(np.diff(path.y[0]) > -1e-10)
late_rate = np.log((1 - path.sol(7)[0]) / (1 - path.sol(8)[0]))
assert abs(late_rate - 1) < 3e-3     # remaining nonlinearity is small
x3_target = (V_before + 0.99 * (V_after - V_before)) / V_after
t99 = tau * brentq(lambda s: path.sol(s)[0] ** 3 - x3_target, 0, 14)


# Faceted bubble: box a*a*c with two surface energies, energies in kT
def relaxed_box(n):
    side, top = 1.0, 1.4

    def energy(q):
        a, c = np.exp(q)
        return 4 * a * c * side + 2 * a * a * top - n * np.log(a * a * c)

    q = minimize(energy, [0.0, 0.0], method="Nelder-Mead",
                 options={"xatol": 1e-9, "fatol": 1e-14, "maxiter": 2000}).x
    a, c = np.exp(q)
    return 4 * a * c + 2 * a * a, 4 * a * c * side + 2 * a * a * top


boxes = {n: relaxed_box(n) for n in (1.0, 2.0, 3.0)}
for n, (_, surface_energy) in boxes.items():
    assert abs(surface_energy / (1.5 * n) - 1) < 1e-5
box_ratio = boxes[3.0][0] / (boxes[1.0][0] + boxes[2.0][0])
assert abs(box_ratio - 1) < 1e-5


# Neglected effects: same initial radii, altered equilibrium or gas law
def merged_ratios(ra, rb, offset=0.0, diameter=0.0, delta=0.0):
    """Final/initial total area and volume, with pressure
    p = 2*gamma/r*(1 - delta/r) + offset and a hard-sphere gas."""
    core = np.pi * diameter**3 / 6

    def content(r):
        p = 2 * gamma / r * (1 - delta / r) + offset
        if diameter == 0:
            return p * volume(r) / kT

        def mismatch(f):   # f = packing fraction, Carnahan-Starling
            return f * (1 + f + f**2 - f**3) / (1 - f)**3 - p * core / kT
        return brentq(mismatch, 0, 0.6, xtol=1e-15) / core * volume(r)

    total = content(ra) + content(rb)
    start = np.hypot(ra, rb)
    x = brentq(lambda y: content(y * start) / total - 1, 0.8, 1.2)
    final = x * start
    return x**2, final**3 / (ra**3 + rb**3)


hard = merged_ratios(r1, r2, diameter=atom_diameter)
tiny = merged_ratios(3 * nm, 4 * nm, diameter=atom_diameter)
air = merged_ratios(r1, r2, offset=const.atm)
S_test = 1.001
super_sat = merged_ratios(r1, r2, offset=-kT / omega * np.log(S_test))
curved = merged_ratios(r1, r2, delta=tolman)
virial = 2 * np.pi * atom_diameter**3 / 3
b = 2 * gamma * virial / kT
hard_estimate = -b * (r1 + r2 - R) / R**2
# First-order estimate: higher virial terms enter at the ten percent level
assert abs((hard[0] - 1) / hard_estimate - 1) < 0.2

# Largest supersaturation for which the merged bubble has a finite size
lowest = minimize_scalar(lambda x: excess_pressure(x * R) / MPa,
                         bounds=(1.0, 5.0), method="bounded",
                         options={"xatol": 1e-9}).fun * MPa
limit_pressure = 4 * gamma / (3 * np.sqrt(3) * R)
assert abs(-lowest / limit_pressure - 1) < 1e-6
S_limit = np.exp(limit_pressure * omega / kT)

elastic_opening = 3 * excess / (4 * shear_modulus)
burgers = lattice / np.sqrt(2)
punching = shear_modulus * burgers / r_c
store_radius = (3 * vacancies * omega / vacancy_fraction
                / (4 * np.pi)) ** (1 / 3)
assert elastic_opening < 0.01 * (V_after / V_before - 1)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Surface energy (rough)", gamma, "J/m2")
show("Lattice parameter (rough)", lattice / nm, "nm")
show("Atomic volume", omega / nm**3, "nm3")
show("Thermal energy kT", kT / eV, "eV")
for name, r, n in (("1", r1, N1), ("2", r2, N2), ("final", R, N)):
    print(f"Bubble {name}: radius {r/nm:.2f} nm, atoms {n:.4g}, "
          f"p {2*gamma/r/MPa:.2f} MPa")
    print(f"  area {area(r)/nm**2:.5g} nm2, volume {volume(r)/nm**3:.5g} nm3")
show("Final radius from minimization", m12 / nm, "nm", 7)
show("Area ratio from minimization", area(m12) / (area(m1) + area(m2)), "", 7)
show("Total volume before", V_before / nm**3, "nm3", 5)
show("Volume gain", (V_after - V_before) / nm**3, "nm3", 5)
show("Volume ratio after/before", V_after / V_before)
show("Vacancies absorbed", vacancies)
show("Vacancies per gas atom", vacancies / N)
show("Radius just after merging", r_c / nm, "nm")
show("Area just after merging / initial", (r_c / R) ** 2)
show("Gas pressure just after merging", p_c / MPa, "MPa")
show("Capillary pressure just after merging", 2 * gamma / r_c / MPa, "MPa")
show("Excess pressure just after merging", excess / MPa, "MPa")
show("Merging: surface energy change", surf_merge / eV, "eV")
show("Merging: gas free energy change", gas_merge / eV, "eV")
show("Growth: surface energy change", surf_grow / eV, "eV")
show("Growth: gas free energy change", gas_grow / eV, "eV")
show("Total free energy change", dF_direct / eV, "eV")
show("Self-diffusion coefficient (rough)", D, "m2/s")
show("Relaxation time tau", tau, "s", 3)
show("Time for 99 % of volume gain", t99, "s", 3)
show("Faceted box: area ratio", box_ratio, "", 6)
show("Hard-sphere diameter (rough)", atom_diameter / nm, "nm")
show("Length b", b / nm, "nm", 3)
show("Hard spheres: area change", 100 * (hard[0] - 1), "%", 3)
show("Hard spheres: first-order estimate", 100 * hard_estimate, "%", 3)
show("Hard spheres: volume ratio", hard[1])
show("3 and 4 nm pair: area change", 100 * (tiny[0] - 1), "%", 3)
show("3 and 4 nm pair: volume ratio", tiny[1])
show("1 atm outside: area change", 100 * (air[0] - 1), "%", 2)
show("Pressure scale kT/omega", kT / omega / MPa, "MPa")
show("S = 1.001: area change", 100 * (super_sat[0] - 1), "%", 3)
show("Supersaturation limit S - 1", 100 * (S_limit - 1), "%", 3)
show("Curvature length of gamma (rough)", tolman / nm, "nm")
show("Curved gamma: area change", 100 * (curved[0] - 1), "%", 2)
show("Shear modulus (rough)", shear_modulus / 1e9, "GPa")
show("Relative elastic opening if surface stress = gamma", 100 * elastic_opening, "%", 2)
show("Loop-punching stress without line-energy logarithm (rough)", punching / MPa, "MPa", 2)
show("Equilibrium vacancy fraction (rough)", vacancy_fraction)
show("Radius of matrix holding the vacancies", store_radius / nm, "nm", 2)
print("verified")
```

Printed output:

```
Temperature: 800 K
Surface energy (rough): 1 J/m2
Lattice parameter (rough): 0.405 nm
Atomic volume: 0.01661 nm3
Thermal energy kT: 0.06894 eV
Bubble 1: radius 60.00 nm, atoms 2.731e+06, p 33.33 MPa
  area 45239 nm2, volume 9.0478e+05 nm3
Bubble 2: radius 80.00 nm, atoms 4.854e+06, p 25.00 MPa
  area 80425 nm2, volume 2.1447e+06 nm3
Bubble final: radius 100.00 nm, atoms 7.585e+06, p 20.00 MPa
  area 1.2566e+05 nm2, volume 4.1888e+06 nm3
Final radius from minimization: 100 nm
Area ratio from minimization: 1
Total volume before: 3.0494e+06 nm3
Volume gain: 1.1394e+06 nm3
Volume ratio after/before: 1.374
Vacancies absorbed: 6.86e+07
Vacancies per gas atom: 9.045
Radius just after merging: 89.96 nm
Area just after merging / initial: 0.8093
Gas pressure just after merging: 27.47 MPa
Capillary pressure just after merging: 22.23 MPa
Excess pressure just after merging: 5.24 MPa
Merging: surface energy change: -1.496e+05 eV
Merging: gas free energy change: -4840 eV
Growth: surface energy change: 1.496e+05 eV
Growth: gas free energy change: -1.66e+05 eV
Total free energy change: -1.708e+05 eV
Self-diffusion coefficient (rough): 1e-13 m2/s
Relaxation time tau: 1.66 s
Time for 99 % of volume gain: 7.29 s
Faceted box: area ratio: 1
Hard-sphere diameter (rough): 0.2 nm
Length b: 3.03 nm
Hard spheres: area change: -1.11 %
Hard spheres: first-order estimate: -1.21 %
Hard spheres: volume ratio: 1.351
3 and 4 nm pair: area change: -8.97 %
3 and 4 nm pair: volume ratio: 1.193
1 atm outside: area change: -0.14 %
Pressure scale kT/omega: 665.1 MPa
S = 1.001: area change: 0.952 %
Supersaturation limit S - 1: 1.16 %
Curvature length of gamma (rough): 0.1 nm
Curved gamma: area change: -0.04 %
Shear modulus (rough): 20 GPa
Relative elastic opening if surface stress = gamma: 0.02 %
Loop-punching stress without line-energy logarithm (rough): 64 MPa
Equilibrium vacancy fraction (rough): 0.0001
Radius of matrix holding the vacancies: 1.4e+03 nm
verified
```
